# Noncollinear FLL double counting and spin-flip terms in the Liechtenstein potential

## 1. What spin rotation allows

The double-counting energy of a correlated shell is to depend on the shell totals, not on which orbitals are filled. For a shell of $M=2l+1$ orthonormal orbitals the totals form a Hermitian $2\times2$ spin matrix

$$N^{st}=\sum_a n^{st}_{aa},\qquad n^{st}_{ab}=\langle c^\dagger_{bt}c_{as}\rangle ,$$

where $a,b$ label orbitals and $s,t$ spins. With the electron number $N=\sum_sN^{ss}$ and the vector $\mathbf m=\mathrm{Tr}(\boldsymbol\sigma N)$,

$$N^{st}=\tfrac12\left(N\delta_{st}+\mathbf m\cdot\boldsymbol\sigma_{st}\right),\qquad N^{\uparrow\downarrow}=\tfrac12(m_x-im_y). \tag{1}$$

This follows from $\mathrm{Tr}\,\sigma_i\sigma_j=2\delta_{ij}$. For spins along one axis $|\mathbf m|=|N_\uparrow-N_\downarrow|$; the spin expectation value is $\mathbf m/2$ in units of $\hbar$.

A spin rotation $u$ changes $N^{st}$ to $uNu^\dagger$. It keeps $N$ and rotates $\mathbf m$. The Coulomb interaction does not act on spin, so the energy may contain $\mathbf m$ through $\mathbf m\cdot\mathbf m$ alone. A pair energy is quadratic in the occupations, with a linear part that removes the pairing of an electron with itself. We therefore require a polynomial of second degree that vanishes for the empty shell:

$$E_{dc}=\alpha N+\beta N^2+\gamma\,\mathbf m\cdot\mathbf m . \tag{2}$$

Terms linear in $\mathbf m$, including $N\mathbf m$, are vectors and cannot appear. The three coefficients follow from collinear configurations. Dependence on totals, spin invariance and second degree are the assumptions behind (2); the first is a modelling choice, whose cost appears in section 4.

## 2. The interaction energy and its averages

Define

$$\langle ab|cd\rangle=\iint\phi_a^*(1)\phi_b^*(2)\,v(1,2)\,\phi_c(1)\phi_d(2),$$

with $v$ real, symmetric and spherical. The interaction is $\frac12\sum\langle ab|cd\rangle c^\dagger_{as}c^\dagger_{bt}c_{dt}c_{cs}$. In a Slater determinant, Wick's theorem gives

$$\langle c^\dagger_{as}c^\dagger_{bt}c_{dt}c_{cs}\rangle
=\langle c^\dagger_{as}c_{cs}\rangle\langle c^\dagger_{bt}c_{dt}\rangle-\langle c^\dagger_{as}c_{dt}\rangle\langle c^\dagger_{bt}c_{cs}\rangle .$$

Inserting the definition of $n$ yields the Liechtenstein interaction energy

$$E_U=\tfrac12\sum_{abcd}\sum_{st}\langle ab|cd\rangle\left[n^{ss}_{ca}n^{tt}_{db}-n^{ts}_{da}n^{st}_{cb}\right]. \tag{3}$$

The first term contains only the charge matrix $\rho_{ab}=\sum_sn^{ss}_{ab}$. The second contains the trace $\mathrm{Tr}_{spin}(n_{da}n_{cb})$ of a product of $2\times2$ matrices. Under $n\to unu^\dagger$ the inner factors $u^\dagger u$ cancel and the trace is unchanged. This needs the blocks $n^{\uparrow\downarrow}$ and $n^{\downarrow\uparrow}$: a rotation mixes them with the diagonal blocks.

**Definition of $U$ and $J$.** Let

$$U=\frac1{M^2}\sum_{ab}\langle ab|ab\rangle,\qquad
U-J=\frac1{M(M-1)}\sum_{a\ne b}\left[\langle ab|ab\rangle-\langle ab|ba\rangle\right]. \tag{4}$$

The restriction $a\neq b$ may be dropped in the second sum, since its diagonal terms vanish. Both sums are then traces over the two-orbital space and do not depend on the orbital basis. Solving (4) for the exchange sum gives

$$\sum_{ab}\langle ab|ba\rangle=M^2U-M(M-1)(U-J)=MU+M(M-1)J. \tag{5}$$

**Collinear average.** Let all spins lie along one axis, with occupations $f_{as}=0$ or $1$. Then $n^{st}_{ab}=\delta_{st}\delta_{ab}f_{as}$ in that spin frame, and (3) becomes

$$E_U=\tfrac12\sum_{ab,st}f_{as}f_{bt}\left[\langle ab|ab\rangle-\delta_{st}\langle ab|ba\rangle\right].$$

Average over all choices of $N_\uparrow$ up orbitals and, independently, $N_\downarrow$ down orbitals. For opposite spins the mean of $f_{a\uparrow}f_{b\downarrow}$ is $N_\uparrow N_\downarrow/M^2$, including $a=b$. For equal spins and $a\neq b$ the mean is $N_s(N_s-1)/[M(M-1)]$. With (4),

$$\bar E=UN_\uparrow N_\downarrow+(U-J)\sum_s\tfrac12N_s(N_s-1). \tag{6}$$

The $U$ terms combine to $\frac12U[(N_\uparrow+N_\downarrow)^2-N]=\frac12UN(N-1)$. In the $J$ term, $N_\uparrow^2+N_\downarrow^2=\frac12(N^2+|\mathbf m|^2)$, so

$$-\frac J2\left[\frac{N^2+|\mathbf m|^2}{2}-N\right]=-\frac J2N\left(\frac N2-1\right)-\frac J4|\mathbf m|^2 .$$

This has the form (2), and three configurations suffice to fix the coefficients. The cases $(N_\uparrow,N_\downarrow)=(1,0),(2,0),(1,1)$ require

$$\alpha+\beta+\gamma=0,\quad 2\alpha+4\beta+4\gamma=U-J,\quad 2\alpha+4\beta=U .$$

Subtracting the last two gives $\gamma=-J/4$; the others then give $\beta=U/2-J/4$ and $\alpha=(J-U)/2$. Hence

$$\boxed{E_{dc}=\frac U2N(N-1)-\frac J2N\left(\frac N2-1\right)-\frac J4\,\mathbf m\cdot\mathbf m.} \tag{7}$$

For integer occupations on a common spin axis, (7) is the configuration average. For other density matrices it is the extension selected in section 1.

## 3. The potential, with every factor of one half

Define the potential by $\delta E=\sum V^{st}_{ab}\,\delta n^{ts}_{ba}$. The corresponding one-body operator is $\sum V^{st}_{ab}c^\dagger_{as}c_{bt}$, because $\langle c^\dagger_{as}c_{bt}\rangle=n^{ts}_{ba}$. The reversed order of indices matters for complex density matrices.

Varying the direct term of (3) gives two contributions. Exchanging $a\leftrightarrow b$, $c\leftrightarrow d$ and using $\langle ba|dc\rangle=\langle ab|cd\rangle$ turns one into the other. The factor $\frac12$ is cancelled:

$$\delta E_H=\sum\langle ab|cd\rangle\,\delta\rho_{ca}\,\rho_{db}
=\sum\langle ac|bd\rangle\,\delta\rho_{ba}\,\rho_{dc}.$$

The last form only renames summation indices. The two exchange variations are also equal after the same exchange of orbitals together with $s\leftrightarrow t$:

$$\delta E_X=-\sum\langle ab|cd\rangle\,\delta n^{ts}_{da}n^{st}_{cb}
=-\sum\langle ac|db\rangle\,\delta n^{ts}_{ba}n^{st}_{dc}.$$

For the double counting, differentiate (7):

$$\delta E_{dc}=\left[U\left(N-\tfrac12\right)-\tfrac J2(N-1)\right]\delta N-\tfrac J2\,\mathbf m\cdot\delta\mathbf m .$$

Here $\delta N=\sum\delta n^{ss}_{aa}$ and $\delta\mathbf m=\sum\boldsymbol\sigma_{st}\delta n^{ts}_{aa}$. The potential of $E_U-E_{dc}$ is therefore

$$V^{st}_{ab}=\delta_{st}\sum_{cd}\langle ac|bd\rangle\rho_{dc}-\sum_{cd}\langle ac|db\rangle n^{st}_{dc}-\delta_{ab}v_{dc}^{st}, \tag{8}$$

$$v_{dc}^{st}=\left[U\left(N-\tfrac12\right)-\tfrac J2(N-1)\right]\delta_{st}-\tfrac J2\mathbf m\cdot\boldsymbol\sigma_{st}
=U\left(N-\tfrac12\right)\delta_{st}-J\left(N^{st}-\tfrac12\delta_{st}\right). \tag{9}$$

The second form uses (1); its diagonal elements are the collinear potentials of the fully localized limit (FLL), the name used below for the double counting (7). The direct term has no spin-flip element, so

$$\boxed{V^{\uparrow\downarrow}_{ab}=-\sum_{cd}\langle ac|db\rangle n^{\uparrow\downarrow}_{dc}+\frac J2(m_x-im_y)\delta_{ab}.} \tag{10}$$

The other block is the Hermitian conjugate, $V^{\downarrow\uparrow}_{ba}=(V^{\uparrow\downarrow}_{ab})^*$. The plus sign in (10) arises because a negative double-counting potential is subtracted.

**Orbital mean.** The matrix $\sum_a\langle ac|da\rangle$ commutes with orbital rotations and is therefore a multiple of $\delta_{cd}$. Its trace is (5), so the multiple is $U+(M-1)J$. Averaging (10) over $a=b$ gives

$$\frac1M\sum_aV^{\uparrow\downarrow}_{aa}
=-\frac{U+(M-1)J}{M}N^{\uparrow\downarrow}+JN^{\uparrow\downarrow}
=-\frac{U-J}{M}N^{\uparrow\downarrow}. \tag{11}$$

By spin covariance, the spin-dependent part of the mean potential is $-(U-J)\mathbf m\cdot\boldsymbol\sigma/(2M)$. For $U>J$ it favours spins along the existing moment. The Fock term alone has the coefficient $[U+(M-1)J]/M$; double counting removes $J$ from it and leaves $(U-J)/M$.

**Total energy.** If a band-energy sum already contains $\mathrm{Tr}(Vn)$, this must be replaced by $E_U-E_{dc}$. Since (3) is quadratic, its potential contributes $2E_U$ to the trace. From (9),

$$\mathrm{Tr}(v_{dc}n)=U\left(N^2-\tfrac N2\right)-\tfrac J2(N^2-N)-\tfrac J2\mathbf m\cdot\mathbf m .$$

The term to add to the band energy is thus

$$E_U-E_{dc}-\mathrm{Tr}(Vn)=-E_U+\frac U2N^2-\frac J4\left(N^2+\mathbf m\cdot\mathbf m\right). \tag{12}$$

## 4. Where the average interpretation ends

**Fractional occupations.** Give every spin orbital the occupation $f=N/(2M)$. By (4) and (5), equation (3) is then

$$E_U=\frac U2N^2-\frac{N^2}{4M}[U+(M-1)J].$$

Subtracting (7) with $\mathbf m=0$ leaves

$$E_U-E_{dc}=\frac{U-J}{2}N\left(1-\frac N{2M}\right).$$

The difference vanishes for an empty or full shell and is positive between them if $U>J$. FLL is thus not the mean-field energy of a uniformly fractional shell.

**Canted spins inside the shell.** Put two electrons in orthogonal orbitals $a,b$, with spin directions at angle $\theta$. The squared spinor overlap is $\cos^2(\theta/2)$, so (3) gives

$$E_U=\langle ab|ab\rangle-\cos^2(\theta/2)\langle ab|ba\rangle .$$

Average the orthogonal pair over all unitary transformations of the $M$ orbitals. Let $T$ be the average of $|ab\rangle\langle ab|$. Independent orbital phases allow $T$ to connect only $|cd\rangle$ with itself or with $|dc\rangle$. Permutations make all such coefficients equal: $q$ for the diagonal and $r$ for the swap when $c\neq d$, and $p$ for $|cc\rangle$. Rotating $c$ into $(c+d)/\sqrt2$ must leave the diagonal element unchanged, which requires $p=(p+q+r)/2$, or $p=q+r$. Thus $T=q\,1+rX$, where $X$ swaps the two electrons' orbitals.

The traces $\mathrm{Tr}\,T=1$ and $\mathrm{Tr}\,TX=\langle ab|ba\rangle_{overlap}=0$ give

$$qM^2+rM=1,\quad qM+rM^2=0\ \Rightarrow\ q=\frac1{M^2-1},\quad r=-\frac1{M(M^2-1)}.$$

Using (4) and (5), the mean direct integral is

$$\frac{M^2U-[U+(M-1)J]}{M^2-1}=U-\frac J{M+1}.$$

The mean of direct minus exchange is $U-J$, so the mean exchange integral is $JM/(M+1)$. The canted average is

$$\bar E(\theta)=U-\frac J{M+1}-\frac{JM}{M+1}\cos^2\frac\theta2. \tag{13}$$

For FLL, $|\mathbf m|^2=2+2\cos\theta=4\cos^2(\theta/2)$, hence $E_{dc}=U-J\cos^2(\theta/2)$ and

$$E_{dc}-\bar E(\theta)=\frac J{M+1}\sin^2\frac\theta2. \tag{14}$$

At $\theta=180^\circ$ the difference remains because this average requires orthogonal orbitals, whereas the opposite-spin average in (6) includes double occupation of one orbital. For a $d$ shell with $U=4$ eV and $J=0.9$ eV, perpendicular spins give $\bar E=4-0.15-0.75/2=3.475$ eV and $E_{dc}=3.55$ eV.

## 5. A three-electron $d$ shell

Take these $U$ and $J$ as model parameters. With a common radial function, the angular interaction is $v=\sum_{k=0,2,4}F_kP_k(x)$, where $x$ is the cosine of the angle between the electron directions. Averaging the direct integrals over all orbitals makes both densities spherical, so $U=F_0$. For exchange, the sum over orbitals $\sum_a\phi_a(1)\phi_a^*(2)=5P_2(x)/(4\pi)$ gives

$$\sum_{ab}\langle ab|ba\rangle=\frac{25}{2}\int_{-1}^{1}P_2^2\,v\,dx=5F_0+\frac{10}{7}(F_2+F_4).$$

Here $P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$ was used. Comparison with (5), which is $5U+20J$, yields $J=(F_2+F_4)/14$. Choosing $F_4/F_2=0.625$ gives $F_2=7.754$ eV and $F_4=4.846$ eV.

The density matrix is that of the three lowest states of

$$h=\frac\zeta2\,\boldsymbol\sigma\cdot\mathbf L-\frac\Delta2\,\mathbf e\cdot\boldsymbol\sigma,\qquad \zeta=0.2\ \text{eV},\quad\Delta=2\ \text{eV}.$$

It is not iterated with the potential (8). For $\mathbf e$ along $z$, $h$ conserves $j_z$ and couples up $m_l$ to down $m_l+1$. The coupling is $g=(\zeta/2)\sqrt{6-m_l(m_l+1)}$, and the down-minus-up separation is $D=\Delta-\zeta(2m_l+1)/2$. The lower state of this two-level problem has

$$n^{\uparrow\downarrow}_{m_l,m_l+1}=-\frac g{\sqrt{D^2+4g^2}},\qquad m_z=\frac D{\sqrt{D^2+4g^2}} .$$

The occupied states have $m_l=-2,-1,0$ in their up components. For $m_l=-2$, $g=0.2$ eV and $D=2.3$ eV, so $n^{\uparrow\downarrow}=-0.0857$. The other two elements are $-0.1136$ and $-0.1248$. The three moments add to $m_z=2.927$.

Equation (7) gives

$$E_{dc}=12-0.675-0.225(2.927)^2=9.397\ \text{eV}=0.3453\ \text{hartree}.$$

Evaluating (3), with the Coulomb integrals obtained by angular quadrature, gives $E_U=8.913$ eV. The correction energy is $E_U-E_{dc}=-0.484$ eV. It need not vanish. Most of it arises because $E_U$ belongs to particular orbitals. Averaging $E_U$ over unitary transformations of the orbitals still leaves about $-0.03$ eV, because spin-orbit mixing makes the determinant differ from a fully polarized integer configuration, for which this average equals $E_{dc}$. With both spins occupied the unitary average in general differs from $E_{dc}$ even for collinear integer occupations, as (14) shows at $\theta=180^\circ$.

**Tilting the moment.** Turn $\mathbf e$ by $60^\circ$ towards $x$, keeping the spin basis along $z$. Spin-orbit coupling turns the orbitals with the spins. $E_U$ is unchanged because $v$ is spherical and does not act on spin; $E_{dc}$ is unchanged because it contains only $N$ and $\mathbf m\cdot\mathbf m$. The components are now $m_x=2.535$ and $m_z=1.464$.

If the flip blocks are deleted from $E_U$, it becomes $9.057$ eV for the moment along $z$ and $12.346$ eV for the tilted moment. The omission creates a false tilt energy of $3.288$ eV. Deleting the blocks cannot lower $E_U$ in either orientation, as (3) shows: with the kernel $n^{\uparrow\downarrow}(1,2)=\sum\phi_c(1)n^{\uparrow\downarrow}_{cb}\phi_b^*(2)$, the flip energy is

$$E_{flip}=-\iint v(1,2)\left|n^{\uparrow\downarrow}(1,2)\right|^2,$$

which is negative or zero for repulsive $v$. The model $v$ is positive everywhere for these parameters (minimum $1.44$ eV). At $J=0.9$ eV it becomes negative for some angles when $U$ is below about $2.6$ eV, and below about $1.4$ eV the flip energy itself can be positive for some density matrices. Here it is $-0.144$ eV for the moment along $z$ and $-3.432$ eV for the tilted moment; the false tilt energy is the difference of these two magnitudes, $3.432-0.144=3.288$ eV. Replacing $\mathbf m\cdot\mathbf m$ by $m_z^2$ in $E_{dc}$ as well would raise $E_{dc}$ by $Jm_x^2/4=1.446$ eV in the tilted case. The false tilt energy of $E_U-E_{dc}$ would still be $1.842$ eV.

For the tilted moment $N^{\uparrow\downarrow}=m_x/2=1.268$. The Fock part of (11) is $-(7.6/5)\times1.268=-1.927$ eV. The double-counting potential is $-0.9\times1.268=-1.141$ eV; subtracting it leaves $-0.786$ eV.

## 6. Spin flips when the moment lies along $z$

In the untilted case $n^{\uparrow\downarrow}$ has elements only between $m_l$ and $m_l+1$. Its orbital trace is zero, so $m_x=m_y=0$ and the double-counting term in (10) vanishes. The Fock term does not. Its four elements, from up $m_l=-2,-1,0,1$ to down $m_l+1$, are $0.404$, $0.421$, $0.494$ and $0.056$ eV. The last is finite although the corresponding density element is zero: exchange connects different orbital pairs.

The flip block of spin-orbit coupling is $(\zeta/2)L_-$. The part of $V^{\uparrow\downarrow}$ proportional to $L_-$ therefore acts, within the flip block only, as an added constant

$$\zeta_F=\frac{2\,\mathrm{Tr}(V^{\uparrow\downarrow}L_+)}{\mathrm{Tr}(L_-L_+)}
=\frac1{10}\sum_{m_l=-2}^{1}\sqrt{6-m_l(m_l+1)}\;V^{\uparrow\downarrow}_{m_l,m_l+1}, \tag{15}$$

because $\mathrm{Tr}(L_-L_+)=4+6+6+4=20$. Numerically,

$$\zeta_F=\tfrac1{10}[2(0.404+0.056)+2.449(0.421+0.494)]=0.316\ \text{eV}.$$

The exchange map $K[X]_{ab}=\sum\langle ac|db\rangle X_{dc}$ explains the scale. It commutes with orbital rotations, and the $5\times5$ matrices contain one vector multiplet, spanned by the $L_i$. Hence $K[L_i]=\lambda L_i$. In kernel form $K$ multiplies $X(1,2)$ by $v(1,2)$ and projects onto the shell. The kernels of $L_i$ are the components of

$$-i\,\frac5{4\pi}P_2'(x)\,\hat{\mathbf r}_1\times\hat{\mathbf r}_2,\qquad P_2'(x)=3x .$$

Since $\sum_i\mathrm{Tr}L_i^2=30$ and $|\hat{\mathbf r}_1\times\hat{\mathbf r}_2|^2=1-x^2$,

$$\lambda=\frac{8\pi^2}{30}\frac{25}{16\pi^2}\int_{-1}^{1}9x^2(1-x^2)v\,dx
=\frac{15}4\int_{-1}^{1}x^2(1-x^2)v\,dx .$$

The integrals with $P_0,P_2,P_4$ are $4/15$, $4/105$ and $-16/315$. Therefore

$$\lambda=F_0+\frac{F_2}7-\frac{4F_4}{21}=4.185\ \text{eV}. \tag{16}$$

The spin-orbit density has the opposite sign to $L_-$, and exchange has a minus sign, so the added constant is positive here. Its scale is $\lambda$, close to $U$ here, times the flip density, rather than $J$ times the flip density. The value $0.316$ eV describes the first potential built from this determinant; a self-consistent calculation changes the density and must evaluate (10) again; iterating $h+V$ to convergence in this model gives $\zeta_F=0.426$ eV. The full matrix should be retained, since (15) is only its $L_-$ component. Nor is $\zeta_F$ an isotropic spin-orbit constant. The same projection on the $\sigma_zL_z$ part of the diagonal blocks gives $-\lambda\,\mathrm{Tr}[(n^{\uparrow\uparrow}-n^{\downarrow\downarrow})L_z]/10=1.247$ eV. This comes from the orbital moment of the occupied states $m_l=-2,-1,0$ and tends to $3\lambda/10$ as $\zeta$ goes to zero from positive values. The model has no crystal field, so its orbital moment is unquenched, and its $\zeta$ is larger than is typical for $3d$ ions; these magnitudes do not carry over to a solid.
